# Fourier-Grid Tunnelling Splitting in a Quartic Double Well and Its Deuterium Shift: verification in Python

```python
"""Tunnelling splitting of a proton and a deuteron in a quartic double well.

Result under test: for V(x) = B (x^2/a^2 - 1)^2 an odd Fourier grid gives
the splitting D = E1 - E0, which for small eps = sqrt(K/B)/a tends to
    D = 16 B sqrt(2 eps/pi) exp(-4/(3 eps)),   K = hbar^2/(2 m).
Symbols: a half distance of the minima (nm), B barrier (eV), m mass,
K in eV nm^2, h grid spacing (nm), n odd number of points, L = n h period.
Fields are in V/nm and act on one elementary charge (1 MV/cm = 0.1 V/nm).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, expm

A, B = 0.035, 0.40
N_GRID, H_GRID = 61, 0.003
M_H = sc.m_p
M_D = sc.physical_constants["deuteron mass"][0]
MASS = {"H": M_H, "D": M_D}


def k_of(mass):
    return sc.hbar**2 / (2 * mass) / sc.e * 1e18


def points(n, h):
    return (np.arange(n) - n // 2) * h


def potential(x, a=A, b=B):
    return b * ((x / a)**2 - 1)**2


def kinetic(k, n, h):
    d = np.subtract.outer(np.arange(n), np.arange(n))
    s = np.where(d == 0, 1.0, np.sin(np.pi * d / n))
    sign = 1 - 2 * (np.abs(d) % 2)
    off = sign * np.cos(np.pi * d / n) / (2 * s**2)
    t = np.where(d == 0, (n**2 - 1) / 12, off)
    return k * (2 * np.pi / (n * h))**2 * t


def hamiltonian(k, a=A, b=B, n=N_GRID, h=H_GRID, field=0.0):
    x = points(n, h)
    return kinetic(k, n, h) + np.diag(potential(x, a, b) - field * x)


def solve(k, **kw):
    return eigh(hamiltonian(k, **kw))


def splitting(k, **kw):
    e = solve(k, **kw)[0]
    return e[1] - e[0]


def semiclassical(k, a=A, b=B):
    eps = np.sqrt(k / b) / a
    return 16 * b * np.sqrt(2 * eps / np.pi) * np.exp(-4 / (3 * eps))


def oscillator_basis_splitting(k, size=110, scale=0.25):
    """Independent diagonalization with ladder-operator matrices, y = x/a."""
    low = np.diag(np.sqrt(np.arange(1, size + 8)), 1)
    y = scale * (low + low.T) / np.sqrt(2)
    g = (low - low.T) / (np.sqrt(2) * scale)
    y2 = y @ y
    ham = -k / A**2 * (g @ g) + B * (y2 @ y2 - 2 * y2 + np.eye(len(y)))
    e = np.linalg.eigvalsh(ham[:size, :size])
    return e[1] - e[0]


K = {s: k_of(m) for s, m in MASS.items()}
x = points(N_GRID, H_GRID)
L = N_GRID * H_GRID

# Kinetic matrix against the explicit plane-wave sum and a known derivative.
waves = 2 * np.pi / L * np.arange(-(N_GRID // 2), N_GRID // 2 + 1)
plane = np.exp(1j * np.outer(x, waves)) / np.sqrt(N_GRID)
t_sum = (plane * (K["H"] * waves**2)) @ plane.conj().T
t_mat = kinetic(K["H"], N_GRID, H_GRID)
assert np.max(abs(t_sum - t_mat)) < 1e-10 * np.max(abs(t_mat))
w = 0.012
gauss = np.exp(-x**2 / (2 * w**2))
exact_t = -K["H"] * (x**2 / w**4 - 1 / w**2) * gauss
assert np.max(abs(t_mat @ gauss - exact_t)) < 1e-9 * np.max(abs(exact_t))

print(f"half distance a = {A:.3f} nm, barrier B = {B:.2f} eV")
print(f"deuteron/proton mass ratio = {M_D/M_H:.5f}")
print(f"grid: n = {N_GRID}, h = {H_GRID:.4f} nm, L = {L:.3f} nm")

E, PSI, D, FINE = {}, {}, {}, {}
for s in "HD":
    E[s], PSI[s] = solve(K[s])
    D[s] = E[s][1] - E[s][0]
    fine_e = solve(K[s], n=101, h=0.0025)[0]
    FINE[s] = (fine_e[0], fine_e[1] - fine_e[0])
    shift = D[s] / FINE[s][1] - 1
    basis = oscillator_basis_splitting(K[s])
    assert abs(shift) < 1e-7
    assert abs(basis / D[s] - 1) < 1e-7
    eps = np.sqrt(K[s] / B) / A
    action = quad(lambda q: np.sqrt(potential(q) / K[s]), -A, A)[0]
    assert abs(action - 4 / (3 * eps)) < 1e-7
    step = 1e-4 * A
    curv = (potential(A + step) + potential(A - step)) / step**2
    hw = np.sqrt(2 * K[s] * curv)
    assert abs(hw / (4 * eps * B) - 1) < 1e-6
    print(f"{s}: K = {K[s]:.5e} eV nm^2, eps = {eps:.5f}")
    print(f"{s}: hbar omega = {hw:.4f} eV, S/hbar = {action:.4f}")
    print(f"{s}: E0..E3 = " + ", ".join(f"{v:.6f}" for v in E[s][:4]) + " eV")
    print(f"{s}: splitting = {1e3*D[s]:.6f} meV")
    print(f"{s}: oscillator-basis splitting = {1e3*basis:.6f} meV")
    print(f"{s}: relative shift on finer, wider grid = {shift:.1e}")
    print(f"{s}: semiclassical splitting = {1e3*semiclassical(K[s]):.5f} meV")

ratio = D["H"] / D["D"]
ratio_sc = semiclassical(K["H"]) / semiclassical(K["D"])
root = np.sqrt(M_D / M_H)
s_h = 4 * A / 3 * np.sqrt(B / K["H"])
assert abs(np.sqrt(root) * np.exp(s_h * (root - 1)) / ratio_sc - 1) < 1e-10
print(f"splitting ratio H/D: grid {ratio:.4f}, semiclassical {ratio_sc:.4f}")

# Resolution at fixed period, then period at fixed spacing.
# The smallest differences are rounding noise, not discretization error.
err = {}
print("relative shift of splitting from fine grid, L = 0.183 nm (H, D):")
for n in (15, 21, 27, 35, 45):
    for s in "HD":
        err[n, s] = splitting(K[s], n=n, h=L / n) / FINE[s][1] - 1
    print(f"  n = {n}: {err[n,'H']:.1e}, {err[n,'D']:.1e}")
for s in "HD":
    assert abs(err[15, s]) > abs(err[27, s]) > abs(err[45, s])
assert abs(err[21, "D"]) > abs(err[21, "H"])
e0_err = solve(K["D"], n=21, h=L / 21)[0][0] / FINE["D"][0] - 1
assert abs(err[21, "D"]) > 10 * abs(e0_err)
print(f"D, n = 21: relative error of E0 = {e0_err:.1e}")
box = {}
print("relative shift of splitting from fine grid, h = 0.003 nm (H, D):")
for n in (35, 41, 47, 55):
    for s in "HD":
        box[n, s] = splitting(K[s], n=n) / FINE[s][1] - 1
    print(f"  L = {n*H_GRID:.3f} nm: {box[n,'H']:.1e}, {box[n,'D']:.1e}")
for s in "HD":
    assert box[35, s] > box[41, s] > box[47, s] > 0

# Flux identity; the half-line integral has an end-point correction.
mid = N_GRID // 2
for s in "HD":
    p0, p1 = PSI[s][:, 0] / np.sqrt(H_GRID), PSI[s][:, 1] / np.sqrt(H_GRID)
    d = mid - np.arange(N_GRID)
    den = np.where(d == 0, 1.0, np.sin(np.pi * d / N_GRID))
    row = np.where(d == 0, 0.0, np.pi / L * (1 - 2 * (abs(d) % 2)) / den)
    slope = row @ p1
    half = H_GRID * np.sum((p0 * p1)[mid + 1:])
    half += H_GRID**2 / 12 * p0[mid] * slope
    flux = K[s] * p0[mid] * slope / half
    assert abs(flux / D[s] - 1) < 3e-5
    print(f"{s}: half-line overlap = {abs(half):.5f}")

# Semiclassical law: extrapolate exact/law to infinite action.
actions = np.array([10.0, 14.0, 20.0])
quot = []
for act in actions:
    k = (4 / (3 * act))**2
    exact = splitting(k, a=1.0, b=1.0, n=121, h=0.04)
    quot.append(exact / semiclassical(k, 1.0, 1.0))
limit = np.linalg.solve(np.vander(1 / actions, 3), quot)[-1]
assert abs(limit - 1) < 3e-3
print("grid/semiclassical at S/hbar = 10, 14, 20: "
      + ", ".join(f"{q:.4f}" for q in quot))
print(f"extrapolated to infinite S/hbar = {limit:.4f}")


def mass_slope(k):
    """(<T>_1 - <T>_0)/splitting = minus the log-log mass slope."""
    e, v = solve(k)
    t = kinetic(k, N_GRID, H_GRID)
    return (v[:, 1] @ t @ v[:, 1] - v[:, 0] @ t @ v[:, 0]) / (e[1] - e[0])


nodes, weights = np.polynomial.legendre.leggauss(12)
span = np.log(M_D / M_H)
integral = sum(wt * mass_slope(K["H"] * np.exp(-span * (1 + z) / 2))
               for z, wt in zip(nodes, weights)) * span / 2
assert abs(integral - np.log(ratio)) < 1e-6
print(f"-dln(splitting)/dln(m): H {mass_slope(K['H']):.4f}, "
      f"D {mass_slope(K['D']):.4f}")
print(f"ln(ratio): mass integral {integral:.6f}, grid {np.log(ratio):.6f}")


def right_probability(v):
    p = abs(v)**2
    return np.sum(p[mid + 1:]) + p[mid] / 2


# A harmonic packet, not built from the eigenvectors, crosses the barrier.
hw_h = 4 * np.sqrt(K["H"] * B) / A
packet = np.exp(-hw_h / (4 * K["H"]) * (x - A)**2)
packet /= np.linalg.norm(packet)
moved = expm(-1j * hamiltonian(K["H"]) * np.pi / D["H"]) @ packet
assert right_probability(packet) > 0.99 and right_probability(moved) < 0.2
times = {s: np.pi * sc.hbar / (D[s] * sc.e) * 1e12 for s in "HD"}
print(f"isolated crossing time: H {times['H']:.4f} ps, D {times['D']:.4f} ps")
print(f"H packet, right-well probability: start "
      f"{right_probability(packet):.4f}, end {right_probability(moved):.4f}")

# Sizes of effects left out of the symmetric, rigid, isolated model.
# The O-O change is taken at fixed O-H distance and fixed well curvature;
# in a real bond both vary, and the barrier can change much faster.
pair = 32 * sc.atomic_mass
rec = {s: splitting(K[s] * (1 + MASS[s] / pair)) for s in "HD"}
print(f"free O-O pair recoil: H {1e3*rec['H']:.4f} meV, "
      f"D {1e3*rec['D']:.4f} meV, ratio {rec['H']/rec['D']:.3f}")
for change in (-0.01, 0.01):
    a2 = A + change / 2
    r = {s: splitting(K[s], a=a2, b=B * (a2 / A)**2) for s in "HD"}
    print(f"O-O change {change:+.2f} nm: H {1e3*r['H']:.4f} meV, "
          f"D {1e3*r['D']:.4f} meV, ratio {r['H']/r['D']:.2f}")
dip = {s: abs(PSI[s][:, 0] @ (x * PSI[s][:, 1])) for s in "HD"}
for s in "HD":
    print(f"{s}: x01 = {dip[s]:.5f} nm, field for bias = splitting: "
          f"{D[s]/(2*dip[s])*10:.4f} MV/cm")
for mv in (1, 10):
    gap, prob = {}, {}
    for s in "HD":
        e, v = solve(K[s], field=0.1 * mv)
        gap[s], prob[s] = e[1] - e[0], right_probability(v[:, 0])
        if mv == 1:
            two = np.hypot(D[s], 2 * 0.1 * dip[s])
            assert abs(two / gap[s] - 1) < 0.01
    assert gap["H"] / gap["D"] < 0.2 * ratio
    assert min(prob.values()) > 0.8
    print(f"{mv} MV/cm: gap H {1e3*gap['H']:.3f}, D {1e3*gap['D']:.3f} meV")
    print(f"  low-well probability H {prob['H']:.4f}, D {prob['D']:.4f}")
kt = sc.k * 300 / sc.e
up = {}
for s in "HD":
    boltz = np.exp(-(E[s] - E[s][0]) / kt)
    up[s] = np.sum(boltz[2:]) / np.sum(boltz)
print(f"300 K: kT = {1e3*kt:.3f} meV, population above lowest doublet: "
      f"H {up['H']:.1e}, D {up['D']:.1e}")
print("verified")
```

Printed output:

```
half distance a = 0.035 nm, barrier B = 0.40 eV
deuteron/proton mass ratio = 1.99901
grid: n = 61, h = 0.0030 nm, L = 0.183 nm
H: K = 2.07498e-05 eV nm^2, eps = 0.20578
H: hbar omega = 0.3293 eV, S/hbar = 6.4793
H: E0..E3 = 0.153300, 0.156232, 0.383435, 0.447399 eV
H: splitting = 2.931974 meV
H: oscillator-basis splitting = 2.931974 meV
H: relative shift on finer, wider grid = 4.1e-13
H: semiclassical splitting = 3.55541 meV
D: K = 1.03801e-05 eV nm^2, eps = 0.14555
D: hbar omega = 0.2329 eV, S/hbar = 9.1609
D: E0..E3 = 0.111676, 0.111857, 0.306216, 0.316310 eV
D: splitting = 0.180697 meV
D: oscillator-basis splitting = 0.180697 meV
D: relative shift on finer, wider grid = 1.6e-11
D: semiclassical splitting = 0.20469 meV
splitting ratio H/D: grid 16.2260, semiclassical 17.3694
relative shift of splitting from fine grid, L = 0.183 nm (H, D):
  n = 15: -9.4e-03, 1.1e-03
  n = 21: 2.3e-05, -5.0e-03
  n = 27: -7.1e-09, 1.2e-05
  n = 35: -1.8e-13, 1.3e-09
  n = 45: -2.9e-13, 2.3e-11
D, n = 21: relative error of E0 = 5.4e-05
relative shift of splitting from fine grid, h = 0.003 nm (H, D):
  L = 0.105 nm: 9.2e+00, 4.0e+01
  L = 0.123 nm: 1.9e-01, 1.5e-01
  L = 0.141 nm: 3.7e-04, 2.1e-05
  L = 0.165 nm: 1.5e-09, 2.0e-11
H: half-line overlap = 0.49836
D: half-line overlap = 0.49991
grid/semiclassical at S/hbar = 10, 14, 20: 0.8936, 0.9259, 0.9490
extrapolated to infinite S/hbar = 0.9990
-dln(splitting)/dln(m): H 3.3597, D 4.7565
ln(ratio): mass integral 2.786612, grid 2.786612
isolated crossing time: H 0.7053 ps, D 11.4437 ps
H packet, right-well probability: start 1.0000, end 0.0382
free O-O pair recoil: H 3.2510 meV, D 0.2405 meV, ratio 13.517
O-O change -0.01 nm: H 12.6113 meV, D 1.6600 meV, ratio 7.60
O-O change +0.01 nm: H 0.4874 meV, D 0.0129 meV, ratio 37.72
H: x01 = 0.03166 nm, field for bias = splitting: 0.4631 MV/cm
D: x01 = 0.03282 nm, field for bias = splitting: 0.0275 MV/cm
1 MV/cm: gap H 6.977, D 6.567 meV
  low-well probability H 0.9522, D 0.9997
10 MV/cm: gap H 63.354, D 65.634 meV
  low-well probability H 0.9984, D 0.9999
300 K: kT = 25.852 meV, population above lowest doublet: H 7.8e-05, D 4.6e-04
verified
```
